**Strained In0.2Ga0.8As on GaAs(001): gap shift and hole splitting**

The program tests e_zz = −2(C12/C11) e_xx, the hydrostatic gap shift a_g(2e_xx + e_zz), and the heavy–light hole splitting [3S + D − sqrt(D² − 2SD + 9S²)]/2. Here S = b(e_xx − e_zz), D is the spin-orbit splitting, C11 and C12 are elastic constants, and a_g and b are the gap and shear deformation potentials. It asserts that numerical minimization of the cubic elastic energy reproduces e_zz with vanishing shears. It also asserts that diagonalizing a 6×6 valence Hamiltonian, built from angular-momentum matrices, reproduces the levels, the splitting and the split-off weight for several compressive and tensile strains. Further assertions cover the linear levels left when the split-off coupling is removed, the cubic term of the small-strain series, the saturation at 2D/3, and the independence of the gap changes from the valence potential a_v. For rounded input parameters the output gives a hydrostatic shift of 115.9 meV and a splitting of 89.7 meV, against 108.3 meV without the split-off coupling. With the strain reversed, the light hole lies 122.4 meV above the heavy hole.

## Verification by program

```python
# Band edges at k = 0 of a coherent In(x)Ga(1-x)As layer on GaAs(001).
# Result under test:
#   e_zz = -2 (C12/C11) e_xx,   hydrostatic gap shift = a_g (2 e_xx + e_zz),
#   E_hh - E_lh = [3 S + D - sqrt(D^2 - 2 S D + 9 S^2)] / 2,
#   S = b (e_xx - e_zz).
# Symbols: e_ij strain (compression negative), C11, C12, C44 elastic constants,
# a_g = a_c - a_v gap deformation potential, b shear deformation potential,
# D spin-orbit splitting; hh, lh, so = heavy, light, split-off hole.
# Electron energies in eV, zero at the unstrained valence top.
# The GaAs and InAs data are rounded, commonly used input values.
import numpy as np
from scipy.optimize import minimize
from scipy.constants import e as elementary_charge

x_in = 0.2
# name: (GaAs, InAs, unit)
inputs = {
    "lattice constant": (0.5653, 0.6058, "nm"),
    "C11": (122.0, 83.0, "GPa"),
    "C12": (57.0, 45.0, "GPa"),
    "C44 (elastic test only)": (60.0, 40.0, "GPa"),
    "gap potential a_g": (-8.3, -6.1, "eV"),
    "shear potential b": (-2.0, -1.8, "eV"),
    "spin-orbit splitting D": (340.0, 390.0, "meV"),
}
alloy = {k: (1 - x_in) * v[0] + x_in * v[1] for k, v in inputs.items()}
a_layer, c11, c12, c44, a_gap, b_shear, so_mev = alloy.values()
a_sub = inputs["lattice constant"][0]
so_split = so_mev / 1000

# Derived formulas
exx = (a_sub - a_layer) / a_layer
ezz = -2 * c12 / c11 * exx
trace = 2 * exx + ezz
hydro = a_gap * trace
shear = b_shear * (exx - ezz)


def formula_levels(s, d):
    root = np.sqrt(d**2 - 2 * s * d + 9 * s**2)
    return s, (-(s + d) + root) / 2, (-(s + d) - root) / 2


def formula_splitting(s, d):
    return (3 * s + d - np.sqrt(d**2 - 2 * s * d + 9 * s**2)) / 2


# Elastic test: minimize the energy of the full cubic stiffness tensor
delta = np.eye(3)
same = np.zeros((3, 3, 3, 3))
for i in range(3):
    same[i, i, i, i] = 1
stiffness = (c12 * np.einsum("ij,kl->ijkl", delta, delta)
             + c44 * (np.einsum("ik,jl->ijkl", delta, delta)
                      + np.einsum("il,jk->ijkl", delta, delta))
             + (c11 - c12 - 2 * c44) * same)


def elastic_energy(free):
    # strains in units of e_xx, energy in units of C11 e_xx^2
    zz, xz, yz = free
    strain = np.array([[1, 0, xz], [0, 1, yz], [xz, yz, zz]])
    return 0.5 * np.einsum("ij,ijkl,kl", strain, stiffness, strain) / c11


relaxed = minimize(elastic_energy, [0.3, 0.2, -0.1], tol=1e-9).x
assert np.allclose(relaxed, [ezz / exx, 0, 0], atol=1e-5)

# Six-state valence Hamiltonian from angular-momentum matrices
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
orbital = [-1j * levi[i] for i in range(3)]
spin = [0.5 * np.array(m) for m in
        ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
big_l = [np.kron(m, np.eye(2)) for m in orbital]
big_s = [np.kron(np.eye(3), m) for m in spin]
big_j = [p + q for p, q in zip(big_l, big_s)]
l_dot_s = sum(p @ q for p, q in zip(big_l, big_s))
j_squared = sum(m @ m for m in big_j)
jz_squared = big_j[2] @ big_j[2]
one = np.eye(6)
half_projector = (15 / 4 * one - j_squared) / 3
three_half_projector = one - half_projector


def hamiltonian(strains, a_v=0.0):
    h = a_v * sum(strains) * one
    h = h + 2 * so_split / 3 * (l_dot_s - one / 2)
    for m, strain in zip(big_l, strains):
        h = h - 3 * b_shear * strain * (m @ m - 2 / 3 * one)
    return h


def mean_value(operator, vector):
    return np.vdot(vector, operator @ vector).real


def solve_levels(strains, a_v=0.0):
    # hh is recognized by Jz^2 = 9/4; lh is the upper of the other doublets
    energy, vec = np.linalg.eigh(hamiltonian(strains, a_v))
    jz2 = np.array([mean_value(jz_squared, vec[:, n]) for n in range(6)])
    heavy = np.abs(jz2 - 9 / 4) < 1e-6
    assert heavy.sum() == 2
    assert np.allclose(jz2[~heavy], 1 / 4, atol=1e-6)
    others = np.where(~heavy)[0]
    weight = np.mean([mean_value(half_projector, vec[:, n])
                      for n in others[2:]])
    levels = (energy[heavy].mean(), energy[others[2:]].mean(),
              energy[others[:2]].mean())
    return levels, weight


biaxial = np.array([exx, exx, ezz])
unstrained = np.linalg.eigvalsh(hamiltonian([0, 0, 0]))
assert np.allclose(unstrained, [-so_split] * 2 + [0] * 4, atol=1e-12)

# All levels, splitting and split-off weight, in compression and tension
for factor in (-4.0, -1.0, 0.3, 1.0, 5.0):
    levels, weight = solve_levels(factor * biaxial)
    s = factor * shear
    assert np.allclose(levels, formula_levels(s, so_split), atol=1e-11)
    assert abs(levels[0] - levels[1]
               - formula_splitting(s, so_split)) < 1e-11
    root = np.sqrt((so_split - s)**2 + 8 * s**2)
    assert abs(weight - (1 - (so_split - s) / root) / 2) < 1e-9

(e_hh, e_lh, e_so), so_weight = solve_levels(biaxial)
splitting = formula_splitting(shear, so_split)
assert e_hh > e_lh > e_so

# Removing the coupling to j = 1/2 leaves the linear levels +S, -S, -D
h_full = hamiltonian(biaxial)
h_cut = (half_projector @ h_full @ half_projector
         + three_half_projector @ h_full @ three_half_projector)
cut_levels = np.linalg.eigvalsh(h_cut)
expected_cut = np.repeat([-so_split, -shear, shear], 2)
assert np.allclose(cut_levels, expected_cut, atol=1e-12)
coupling = np.linalg.norm(half_projector @ h_full @ three_half_projector, 2)
assert abs(coupling - np.sqrt(2) * abs(shear)) < 1e-12

# Cubic term of the small-strain series; saturation at large strain
small, _ = solve_levels(0.01 * biaxial)
s = 0.01 * shear
cubic = (small[0] - small[1] - 2 * s + 2 * s**2 / so_split) / s**3
assert abs(cubic * so_split**2 + 2) < 0.02   # next order is about 0.002
large, _ = solve_levels(1e4 * biaxial)
assert abs((large[0] - large[1]) / (2 * so_split / 3) - 1) < 1e-3

# Gap changes do not depend on how a_g is divided between the two bands
gap_hh = hydro - shear
gap_lh = hydro - formula_levels(shear, so_split)[1]
for a_v in (-1.2, 0.7):
    conduction = (a_gap + a_v) * trace
    levels, _ = solve_levels(biaxial, a_v)
    assert abs(conduction - levels[0] - gap_hh) < 1e-12
    assert abs(conduction - levels[1] - gap_lh) < 1e-12
    centre = np.trace(hamiltonian(biaxial, a_v)).real / 6
    centre0 = np.trace(hamiltonian([0, 0, 0], a_v)).real / 6
    assert abs(conduction - (centre - centre0) - hydro) < 1e-12

# Second-order part of the volume change
volume_change = np.prod(1 + biaxial) - 1
assert abs(volume_change - trace) < 3 * np.max(np.abs(biaxial))**2

tension, _ = solve_levels(-biaxial)
tension_splitting = tension[0] - tension[1]
assert splitting < 2 * shear < abs(tension_splitting)

print(f"indium fraction x = {x_in:.1f}")
for name, (gaas, inas, unit) in inputs.items():
    print(f"{name}: GaAs {gaas:g}, InAs {inas:g}, "
          f"alloy {alloy[name]:.5g} {unit}")
print(f"ratio C12/C11 = {c12 / c11:.4f}")
print(f"e_xx = {100 * exx:.4f} percent")
print(f"e_zz = {100 * ezz:.4f} percent")
print(f"e_zz/e_xx by formula = {ezz / exx:.5f}")
print(f"e_zz/e_xx by energy minimization = {relaxed[0]:.5f}")
print(f"e_xx - e_zz = {100 * (exx - ezz):.4f} percent")
print(f"trace T = {100 * trace:.4f} percent")
print(f"exact volume change = {100 * volume_change:.4f} percent")
print(f"hydrostatic gap shift = {1000 * hydro:.2f} meV")
print(f"shear energy S = {1000 * shear:.2f} meV")
print(f"lh-so coupling magnitude = {1000 * coupling:.2f} meV")
print(f"square root R = {1000 * (e_lh - e_so):.2f} meV")
print("levels from the 6x6 matrix, without the common shift a_v T:")
print(f"  heavy hole = {1000 * e_hh:.2f} meV")
print(f"  light hole = {1000 * e_lh:.2f} meV")
print(f"  split-off  = {1000 * e_so:.2f} meV")
print(f"light-hole upward push = {1000 * (e_lh + shear):.2f} meV")
print(f"split-off weight in light hole = {100 * so_weight:.2f} percent")
print(f"linear splitting 2S = {2000 * shear:.2f} meV")
quadratic = 2 * shear - 2 * shear**2 / so_split
print(f"splitting to second order = {1000 * quadratic:.2f} meV")
print(f"full splitting, formula = {1000 * splitting:.2f} meV")
print(f"full splitting, 6x6 matrix = {1000 * (e_hh - e_lh):.2f} meV")
reduction = 1 - splitting / (2 * shear)
print(f"reduction from linear value = {100 * reduction:.1f} percent")
print(f"gap change to heavy hole = {1000 * gap_hh:.2f} meV")
print(f"gap change to light hole = {1000 * gap_lh:.2f} meV")
print(f"E_hh - E_lh, reversed strain = {1000 * tension_splitting:.2f} meV")
print(f"saturation value 2D/3 = {2000 * so_split / 3:.1f} meV")
print(f"hydrostatic gap shift = {hydro * elementary_charge:.3e} J")
print(f"full splitting = {splitting * elementary_charge:.3e} J")
print("no test failed")
```

It prints:

```
indium fraction x = 0.2
lattice constant: GaAs 0.5653, InAs 0.6058, alloy 0.5734 nm
C11: GaAs 122, InAs 83, alloy 114.2 GPa
C12: GaAs 57, InAs 45, alloy 54.6 GPa
C44 (elastic test only): GaAs 60, InAs 40, alloy 56 GPa
gap potential a_g: GaAs -8.3, InAs -6.1, alloy -7.86 eV
shear potential b: GaAs -2, InAs -1.8, alloy -1.96 eV
spin-orbit splitting D: GaAs 340, InAs 390, alloy 350 meV
ratio C12/C11 = 0.4781
e_xx = -1.4126 percent
e_zz = 1.3508 percent
e_zz/e_xx by formula = -0.95622
e_zz/e_xx by energy minimization = -0.95622
e_xx - e_zz = -2.7634 percent
trace T = -1.4745 percent
exact volume change = -1.4924 percent
hydrostatic gap shift = 115.89 meV
shear energy S = 54.16 meV
lh-so coupling magnitude = 76.60 meV
square root R = 333.15 meV
levels from the 6x6 matrix, without the common shift a_v T:
  heavy hole = 54.16 meV
  light hole = -35.51 meV
  split-off  = -368.66 meV
light-hole upward push = 18.66 meV
split-off weight in light hole = 5.60 percent
linear splitting 2S = 108.33 meV
splitting to second order = 91.56 meV
full splitting, formula = 89.67 meV
full splitting, 6x6 matrix = 89.67 meV
reduction from linear value = 17.2 percent
gap change to heavy hole = 61.73 meV
gap change to light hole = 151.40 meV
E_hh - E_lh, reversed strain = -122.36 meV
saturation value 2D/3 = 233.3 meV
hydrostatic gap shift = 1.857e-20 J
full splitting = 1.437e-20 J
no test failed
```
